# Tetrahedron Integration Weights for a Completely Filled Band

A crystal property summed over occupied states needs an integral over the Brillouin zone. Write $\mathbf k=x_1\mathbf b_1+x_2\mathbf b_2+x_3\mathbf b_3$ with primitive reciprocal vectors $\mathbf b_i$. One zone is then the unit cube in $\mathbf x$, and for a band energy $e$ and a periodic quantity $f$ the normalised integral is

$$I=\int_{[0,1]^3} d^3x\; f(\mathbf x)\,\Theta\big(E_F-e(\mathbf x)\big),$$

where $\Theta$ is 1 for occupied states ($e\le E_F$) and 0 otherwise. Spin is left out, and the temperature is zero.

Both functions are known on the periodic mesh $\mathbf x=\mathbf n/N$, $n_i=0,\dots,N-1$. The linear tetrahedron method cuts each of the $N^3$ mesh cells into tetrahedra whose corners are cell corners, replaces $e$ and $f$ by linear functions in each tetrahedron, and integrates these. The result has the form $I_{\rm tet}=\sum_{\mathbf n}w_{\mathbf n}f_{\mathbf n}$. The problem is to find the weights for a filled band, the conditions they need, and the accuracy they give.

## (a) One tetrahedron

**Question.** All mesh energies of a band satisfy $e_{\mathbf n}\le E_F$. What does a tetrahedron of volume $V_T$ contribute to $I_{\rm tet}$?

**Solution.** A point in the tetrahedron with corners $\mathbf r_1,\dots,\mathbf r_4$ is

$$\mathbf x=\sum_{i=1}^4\lambda_i\mathbf r_i,\qquad \lambda_i\ge0,\qquad \sum_i\lambda_i=1 .$$

The linear functions through the corner values are $e=\sum_i\lambda_ie_i$ and $f=\sum_i\lambda_if_i$. Since the $\lambda_i$ are non-negative and add to one,

$$e(\mathbf x)=\sum_i\lambda_ie_i\le E_F\sum_i\lambda_i=E_F .$$

The step function is therefore 1 in the whole tetrahedron, and the contribution is $\sum_if_i\int_T\lambda_i\,d^3x$.

To find the integral, eliminate $\lambda_1=1-u-v-w$ with $u=\lambda_2$, $v=\lambda_3$, $w=\lambda_4$. Then

$$\mathbf x=\mathbf r_1+u(\mathbf r_2-\mathbf r_1)+v(\mathbf r_3-\mathbf r_1)+w(\mathbf r_4-\mathbf r_1).$$

The Jacobian is the volume of the parallelepiped spanned by the three edges, which is $6V_T$. At fixed $u$, the variables $v,w\ge0$ with $v+w\le1-u$ cover a triangle of area $(1-u)^2/2$. Hence

$$\int_T\lambda_2\,d^3x=6V_T\int_0^1u\,\frac{(1-u)^2}{2}\,du
=3V_T\left(\frac12-\frac23+\frac14\right)=\frac{V_T}{4}.$$

The corners may be relabelled freely, so each of the four integrals is $V_T/4$. The contribution is

$$\frac{V_T}{4}\,(f_1+f_2+f_3+f_4).$$

## (b) The whole mesh

**Question.** Every cell is cut in the same way. What is $w_{\mathbf n}$? Verify it by counting for six equal tetrahedra around a body diagonal.

**Solution.** Measure volumes in units of the cell volume $1/N^3$, and let $v_T$ be the volume of a tetrahedron in these units. By (a), corner $c$ of a cell receives the share

$$g_c=\sum_{T\ni c}\frac{v_T}{4}.$$

Each tetrahedron has four corners and the tetrahedra fill the cell once, so

$$\sum_{c=1}^{8}g_c=\sum_T4\,\frac{v_T}{4}=1 .$$

A mesh point adjoins eight cells. It is the lower corner in all three directions of one of them, the upper corner in all three of another, and so on: it takes each of the eight corner positions once. Because the pattern repeats, the shares $g_c$ are the same in all cells, and

$$w_{\mathbf n}=\frac1{N^3}\sum_{c=1}^8g_c=\frac1{N^3},\qquad
I_{\rm tet}=\frac1{N^3}\sum_{\mathbf n}f_{\mathbf n}.$$

This is the plain mesh average. Periodicity matters here, because it gives points on the zone boundary their full set of eight cells. The shape of the cell does not matter, since a linear change of coordinates preserves ratios of volumes.

For the six-tetrahedron pattern, walk from corner 000 to corner 111 by one unit step in each direction. The $3!=6$ orders of the steps give six tetrahedra, each with the four corners visited. They correspond to the six orderings of the local coordinates, such as $1\ge x_1\ge x_2\ge x_3\ge0$, so they fill the cell once and have volume $1/6$ each.

Both ends of the diagonal lie on all six paths. Corner 100 lies on the two paths that begin with direction 1, and corner 110 on the two that end with direction 3; the other corners follow by permutation. The shares are thus $6/24$ for two corners and $2/24$ for six. Within one cell the corners are unequal, but a mesh point collects

$$\frac{2\cdot6+6\cdot2}{24}=1 .$$

The choice of diagonal affects the individual shares but not this sum. For $N=4$, numerical quadrature of the functions $\lambda_i$ gives $N^3w_{\mathbf n}=1$ for all four diagonals, with a largest deviation of $7\times10^{-16}$.

## (c) A pattern that does not repeat

**Question.** A cube can also be cut into a central tetrahedron, whose corners are four alternate cube corners, and four tetrahedra around the remaining corners. Let $N$ be even and let the central tetrahedron always use mesh points with even $n_1+n_2+n_3$. What are the weights now?

**Solution.** This choice makes the face diagonals of neighbouring cells agree, since every diagonal joins even points. It also makes the pattern alternate from cell to cell, so the argument of (b) does not apply.

Each outer tetrahedron is spanned by three cell edges and has $v_T=1/6$. The central one has $v_T=1-4/6=1/3$. An even corner belongs to the central tetrahedron and to three outer ones, an odd corner to a single outer one:

$$g_{\rm even}=\frac14\left(\frac13+\frac36\right)=\frac5{24},\qquad g_{\rm odd}=\frac14\cdot\frac16=\frac1{24}.$$

An even point is an even corner in all eight of its cells, and likewise for odd points. Therefore

$$N^3w_{\rm even}=\frac53,\qquad N^3w_{\rm odd}=\frac13,$$

or in one formula $N^3w_{\mathbf n}=1+\tfrac23(-1)^{n_1+n_2+n_3}$. The zone is filled correctly and the band is full, yet the weights differ by a factor of five. Filling the zone correctly is therefore not enough for equal weights; the repeated pattern is a further assumption that guarantees them.

## (d) What "completely filled" must mean

**Question.** What happens to the weights when $E_F$ cuts a tetrahedron? Can the rule treat a band as full when it is not?

**Solution.** Take the simplest cut, $e_1<E_F\le e_2\le e_3\le e_4$. Using $\lambda_1=1-\lambda_2-\lambda_3-\lambda_4$, the condition $e\le E_F$ reads

$$\sum_{i=2}^4\lambda_i(e_i-e_1)\le E_F-e_1
\quad\Longleftrightarrow\quad \sum_{i=2}^4\frac{\lambda_i}{t_i}\le1,\qquad t_i=\frac{E_F-e_1}{e_i-e_1}\le1 .$$

Set $\lambda_i=t_i\mu_i$ for $i=2,3,4$. The $\mu_i$ run over a full tetrahedron, and the Jacobian is $t_2t_3t_4$. With the integral from (a),

$$\int_{\rm occ}\lambda_i\,d^3x=\frac{V_T}{4}\,t_2t_3t_4\,t_i\quad(i=2,3,4),$$

$$\int_{\rm occ}\lambda_1\,d^3x=V_T\,t_2t_3t_4\left(1-\frac{t_2+t_3+t_4}{4}\right).$$

The low-energy corner gains over the others. The weights now depend on the energies, and they return to $V_T/4$ when all $t_i\to1$.

The condition used in (a) concerns mesh energies alone. If the true band has its maximum between mesh points, $E_F$ can lie above every mesh energy and below that maximum. The rule then gives equal weights and misses the holes. When $E_F$ lies in a true gap, this cannot happen.

## (e) How accurate is the mesh average?

**Question.** Linear interpolation has a local error of order $N^{-2}$. Does the integral over a filled band inherit it?

**Solution.** Along a mesh edge of length $h=1/N$, expand about the midpoint $x_m$:

$$\frac{f(x_m-\tfrac h2)+f(x_m+\tfrac h2)}2-f(x_m)=\frac{h^2}{8}f''(x_m)+O(h^4).$$

The local error is indeed of order $N^{-2}$, but its sign follows that of $f''$, and the average of $f''$ over a period is zero for a smooth periodic function.

The complete error follows from the Fourier series $f(\mathbf x)=\sum_{\mathbf m}f_{\mathbf m}e^{2\pi i\mathbf m\cdot\mathbf x}$ with integer vectors $\mathbf m$. The true integral is $f_{\mathbf 0}$. On the mesh, each direction gives a geometric sum,

$$\frac1N\sum_{n=0}^{N-1}e^{2\pi imn/N}=\begin{cases}1,&m\ \text{a multiple of}\ N,\\0,&\text{otherwise,}\end{cases}$$

so that

$$\frac1{N^3}\sum_{\mathbf n}f_{\mathbf n}-\int f\,d^3x=\sum_{\mathbf m\ne\mathbf 0}f_{N\mathbf m}.$$

If $f$ is smooth and periodic, integrating the formula for $f_{\mathbf m}$ by parts $p$ times along its largest component gives $|f_{\mathbf m}|\le C_p/|\mathbf m|^p$, where $|\mathbf m|$ denotes that component's size. The error is then at most $C_pN^{-p}\sum_{\mathbf m\neq\mathbf 0}|\mathbf m|^{-p}$. The sum converges for $p>3$, and $p$ can be as large as desired, so the error falls faster than any power of $1/N$.

The alternating pattern of (c) adds $\tfrac23$ times the mesh average of $(-1)^{n_1+n_2+n_3}f_{\mathbf n}$. Since $(-1)^{n}=e^{2\pi i(N/2)n/N}$, the same geometric sum picks out components with every $m_i$ an odd multiple of $N/2$. The lowest of these have all $|m_i|=N/2$, whereas the lowest in the mesh error include $(N,0,0)$. Which error is larger depends on the lattice and on $f$. The integers $\mathbf m$ label lattice vectors, and for a short-ranged model $f_{\mathbf m}$ falls with their length. On the face-centred cubic lattice of part (f), with cubic constant $a$, the vector for $\tfrac N2(1,1,-1)$ has length $Na/2$, shorter than the $Na/\sqrt2$ of $(N,0,0)$, so there the alternating pattern can be expected to have the larger error.

Smoothness is a real condition. The energies of several filled bands may touch one another, and a single band ordered by energy then need not be smooth. Their sum is smooth if a gap separates the set from all other bands at every $\mathbf k$ and the Hamiltonian is smooth. For a single empty band above the set, as in part (f), the sum is the trace of the Hamiltonian minus one non-degenerate eigenvalue, and both are smooth.

## (f) A wide-gap insulator

**Question.** Apply the results to a tight-binding model in the regime of LiF, with three F 2p orbitals and one Li 2s orbital on the rocksalt lattice. Find the sum of the three average valence energies, in eV per cell and per spin.

**Solution.** Let $a=0.40$ nm be the cubic lattice constant, $\theta_i=k_ia/2$, $c_i=\cos\theta_i$ and $s_i=\sin\theta_i$. The on-site energies are $E_p=0$ and $E_s=15.2$ eV. The hoppings are $V=1.20$ eV between Li s and F p, and $V_\sigma=0.35$, $V_\pi=-0.02$ eV between F p orbitals.

An F atom has twelve F neighbours. For $p_x$–$p_x$, a bond with direction cosine $l$ along $x$ contributes $l^2V_\sigma+(1-l^2)V_\pi$. The four bonds in the $xy$ plane have $l^2=1/2$ and phase sum $4c_xc_y$; the $xz$ plane is similar, and the $yz$ plane has $l=0$. For $p_x$–$p_y$, the bond factor $\pm\frac12(V_\sigma-V_\pi)$ carries the sign of the product of the two displacements, and the phase sum is $(2is_x)(2is_y)=-4s_xs_y$. The two Li neighbours along $x$ couple to $p_x$ with opposite signs. Hence

$$H_{xx}=2(V_\sigma+V_\pi)c_x(c_y+c_z)+4V_\pi c_yc_z,$$
$$H_{xy}=-2(V_\sigma-V_\pi)s_xs_y,\qquad H_{xs}=2iVs_x,\qquad H_{ss}=E_s,$$

and cyclic permutations.

**The mesh $N=2$ by hand.** Its eight points are $\Gamma$, three X points and four L points.

At $\Gamma$ all $s_i=0$ and $c_i=1$. The three p levels lie at $4V_\sigma+8V_\pi=1.40-0.16=1.24$ eV and add to $3.72$ eV. This is the valence maximum, and the gap is $15.20-1.24=13.96$ eV. The Li s level also lies at $15.20$ eV at X, where all $s_i$ vanish as well, so the conduction minimum of the model is shared by $\Gamma$ and X.

At X, with $\boldsymbol\theta=(\pi,0,0)$, one level is $-4V_\sigma=-1.40$ eV and two are $-4V_\pi=0.08$ eV. They add to $-1.24$ eV.

At L all $c_i=0$ and $s_i=\pm1$. The p block has elements $-0.74\,s_is_j$ off the diagonal and zeros on it. Its levels are $+0.74$ eV twice, and $-1.48$ eV for the combination along $\mathbf s$. Only the latter couples to Li s, with squared coupling $3(2V)^2=17.28$ eV². It moves to

$$\frac{15.2-1.48}2-\sqrt{\left(\frac{15.2+1.48}2\right)^2+17.28}=6.860-9.319=-2.459\ \text{eV}.$$

The filled levels add to $1.480-2.459=-0.979$ eV. The equal-weight average is

$$\frac{3.72+3(-1.24)+4(-0.979)}8=-0.489\ \text{eV}.$$

The continuum value from Gauss–Legendre quadrature is $-0.5230$ eV, so even this mesh errs by only $0.034$ eV.

**Weights and energy at $N=4$.** The repeated tetrahedra and the mesh average both give $-0.522973$ eV. The alternating pattern gives $-0.521513$ eV. Against the continuum value $-0.523012$ eV, the errors are $0.04$ meV and $1.5$ meV. The sum of aliased Fourier coefficients, taken from an unrelated $25^3$ mesh, is $3.957\times10^{-5}$ eV and agrees with the mesh error to the four digits given.

For the top valence band alone, $E_F=8.22$ eV in the gap gives $N^3w=1$ at every point. With $E_F=0.474$ eV inside the band, the weights range from $0.00$ to $0.98$ for the diagonal from 000 to 111, and up to $0.99$ for the other three diagonals.

A mesh shifted by half a step in all three directions shows the hidden holes of (d). Its highest energy is $1.167$ eV. With $E_F=1.2034$ eV all weights are equal, although part of the top band is empty. The $32^3$ mesh puts this fraction at $0.0036$, but from little more than a hundred points; a finer mesh around $\Gamma$ gives $0.0040$. Counting both spins and a cell volume $a^3/4=0.016$ nm³, this is a hole density in the top band near $2(0.0040)/(1.6\times10^{-23}\ \text{cm}^3)=5.0\times10^{20}$ cm$^{-3}$, which the rule reports as zero. The two lower valence bands meet the top band at $\Gamma$ and add empty fractions of $0.0019$ and $0.0002$, about half as much again, which this density does not include.

**Convergence.** The errors below are relative to the averages on the $32^3$ mesh. For the top band this reference is itself off by about $10^{-4}$ eV, and against the converged average the entry at $N=8$ becomes $-4.9\times10^{-3}$ eV.

| $N$ | Three-band sum (eV) | Top band alone (eV) |
|---|---|---|
| 2 | $3.4\times10^{-2}$ | $1.7\times10^{-2}$ |
| 4 | $4.0\times10^{-5}$ | $-1.8\times10^{-2}$ |
| 6 | $9.9\times10^{-8}$ | $-1.1\times10^{-2}$ |
| 8 | $3.4\times10^{-10}$ | $-4.8\times10^{-3}$ |

The local errors of the same band sum are far larger. At the midpoints of the cell edges their rms value is $0.060$ eV for $N=8$ and $0.015$ eV for $N=16$, a ratio of $3.96$ close to the expected 4. Their signed mean at $N=8$ is only $3\times10^{-10}$ eV, which shows the cancellation directly.

The top band lacks the required smoothness where it meets the band below. One such place is $\Gamma$, where three levels meet. Along $(1,0,0)$ its energy is $0.66+0.58\cos\theta$ eV, which falls as $0.29\,\theta^2$. Along $(1,1,0)$, with $\theta_x=\theta_y=t$, the combination $p_x-p_y$ does not couple to Li s and has energy

$$H_{xx}-H_{xy}=0.74+0.58\cos t-0.08\cos^2t\ \text{eV}.$$

This falls as $0.21\,t^2=0.105\,\theta^2$, since $\theta^2=2t^2$. A function with continuous second derivatives and cubic symmetry would have the same coefficient in both directions. The top band does not, so the bound of (e) for smooth functions is not available to it.

A linear splitting around a whole line of degeneracy slows the convergence more than a linear splitting around a single point. Along the lines from $\Gamma$ to L the two upper valence levels are degenerate, and they split linearly with the distance $q$ from the line. The top band therefore contains a term proportional to $|q|$, a cone in the plane across the line. For lattice vectors perpendicular to the line, the Fourier coefficients of such a cone fall only as the inverse third power of the vector's length, which gives a contribution of order $N^{-3}$ to the mesh error. The quadratic behaviour at $\Gamma$ alone would give $N^{-5}$. The two levels also meet along the lines from $\Gamma$ to X, where they split only quadratically with the distance from the line. A third family of contacts passes through L: on the lines $\boldsymbol\theta=(\pi/2,t,\pm t)$ and their symmetry equivalents both levels equal $0.66\cos^2t+0.74\sin^2t$ eV, and they again split linearly, so these cones add to the $N^{-3}$ term. On fine meshes $N^3$ times the top-band error settles near $-3.8$ eV ($-3.64$, $-3.79$, $-3.82$ eV for $N=32$, $64$, $80$). At $N=8$ it is only $-2.5$ eV, so the meshes in the table are not yet in this regime. In the three-band sum the two levels enter together and the cones cancel.

The weights of the top band are still $1/N^3$: the identity between the two rules holds for any $f$, while their accuracy depends on $f$.

**The model beside real LiF.** The lattice constant, the gap near 14 eV and the valence width of 3.7 eV are rough values in the regime of LiF. The conduction band is not realistic: it is only about 1 eV wide with equal minima at $\Gamma$ and X, whereas real LiF has a broad conduction band and a direct gap at $\Gamma$. The hoppings are round parameters, not a fit, and self-consistency, correlation and lattice vibrations are left out. Other omissions were sized one at a time on an $8^3$ mesh, with the remaining parameters fixed:

- An F 2s level at $-23$ eV, coupled to Li s by $1.2$ eV, moves the filled-band energy by $-0.21$ eV, after subtraction of its own on-site energy. This is about 40 % of the result. The gap becomes $14.11$ eV and is then indirect, from $\Gamma$ to X; the direct gap at $\Gamma$ is $15.27$ eV.
- A Li–Li hopping of $-0.10$ eV moves the energy by $-0.4$ meV but lowers the gap to $12.76$ eV.
- A spin–orbit constant of $0.03$ eV moves the energy by $-0.9$ µeV and leaves a gap of $13.94$ eV.

The energy $-0.52$ eV is therefore a property of the model. Of the three omissions sized here, the neglect of F 2s changes it most. The equal weights survive all three changes, because a gap remains. At 300 K the factor $e^{-E_{\rm gap}/2k_BT}$ is about $10^{-117}$, so thermal excitation across the gap does not disturb the filling. Defects and surfaces of a real film break the lattice periodicity itself and are not sized here. The numerical output lists the values used.

## Values computed for the example and the checks

```
On-site F 2p, Li 2s: 0.0, 15.2 eV
Hopping Li s-F p: 1.20 eV
Hopping F p-F p sigma, pi: 0.35, -0.02 eV
Lattice constant: 0.40 nm
Mesh step |b|/n for n=4: 6.80 1/nm
Valence maximum: 1.240 eV
Gap: 13.960 eV; valence width (n=32 mesh): 3.699 eV
Tetrahedra per corner in one cell: [6, 2, 2, 2, 2, 2, 2, 6]
Largest |weight*n^3 - 1|, four diagonals: 6.7e-16
Alternating tiling, weight*n^3 even, odd points: 1.6667, 0.3333
Top band, Fermi energy 8.220 eV (gap): weight*n^3 1.0000 to 1.0000
Top band, Fermi energy 0.474 eV (in band): weight*n^3 0.00 to 0.98
Shifted mesh n=4: highest mesh energy 1.167 eV
  Fermi energy 1.203 eV: weight*n^3 1.0000 to 1.0000
  hole fraction of top band on n=32 mesh: 0.0036
Filled-band energy, eV per cell and spin:
  mesh average, n=4: -0.522973
  tetrahedra, repeated tiling, n=4: -0.522973
  tetrahedra, alternating tiling, n=4: -0.521513
  continuum (Gauss-Legendre): -0.523012
Mesh error n=2: band sum 3.4e-02 eV, top band 1.7e-02 eV
Mesh error n=4: band sum 4.0e-05 eV, top band -1.8e-02 eV
Mesh error n=6: band sum 9.9e-08 eV, top band -1.1e-02 eV
Mesh error n=8: band sum 3.4e-10 eV, top band -4.8e-03 eV
Aliased Fourier sum, n=4: 3.957e-05 eV
Mesh error, n=4: 3.957e-05 eV
Edge-midpoint error n=8: rms 5.95e-02 eV, signed mean 3.4e-10 eV
Edge-midpoint error n=16: rms 1.50e-02 eV, signed mean -2.5e-16 eV
Ratio of rms errors, n=8 to n=16: 3.96
Neglected effects: change of filled-band energy; new gap
  Li-Li hopping -0.10 eV: -3.9e-04 eV; 12.76 eV
  F 2s at -23 eV, hopping 1.2 eV: -2.1e-01 eV; 14.11 eV
  spin-orbit constant 0.03 eV: -8.9e-07 eV; 13.94 eV
  log10 of exp(-gap/2kT) at 300 K: -117
```
